# Image Potential of a Charge in Silicon beside SiO2 and HfO2

## Problem

A point charge $q$ with $|q|=e$, for example an ionized dopant, is held in silicon at a distance $d$ from a flat interface with a thick insulator. Silicon fills $z>0$ and has relative permittivity $\epsilon_s$; the insulator fills $z<0$ and has $\epsilon_i$. Both respond linearly and locally. There are no mobile carriers, no free charge on the interface and no gate. Take the rough static values $\epsilon_s=11.7$, $\epsilon_i=3.9$ for SiO2 and $\epsilon_i=22$ for HfO2.

1. Find the strength and sign of the image charge for each insulator.
2. Explain the sign through the bound charge on the interface.
3. Find the energy of the charge at $d=1$ nm, relative to its energy deep in silicon.
4. Decide whether the result also holds for a moving electron.

The algebra uses Gaussian atomic units, in which a charge in a uniform medium has potential $q/(\epsilon r)$. For numbers, $e^2$ becomes $e^2/(4\pi\varepsilon_0)=1.440$ eV nm.

## Hints

- In silicon, try the potential of the real charge plus that of a charge at the mirror point $z=-d$. In the insulator, try a rescaled potential of the real charge.
- Two conditions hold at $z=0$: the potential and the normal displacement are continuous.
- The image moves when the charge moves. Find the force first, then integrate it.
- A permittivity describes a response that takes time. Compare that time with the time in which the charge moves.

## Solution

### 1. The image coefficient

Let $\rho$ be the distance from the axis through the charge, and let

$$r_1=\sqrt{\rho^2+(z-d)^2},\qquad r_2=\sqrt{\rho^2+(z+d)^2}.$$

The trial potentials are

$$\phi_s=\frac{q}{\epsilon_s}\left(\frac1{r_1}+\frac{\beta}{r_2}\right)\ (z>0),\qquad \phi_i=\frac{\tau q}{r_1}\ (z<0).$$

Each satisfies Poisson's equation in its own region: the mirror point lies outside silicon, and the real charge lies outside the insulator. The numbers $\beta$ and $\tau$ remain to be found.

At $z=0$ both distances equal $s=\sqrt{\rho^2+d^2}$. Continuity of the potential gives

$$\frac{1+\beta}{\epsilon_s}=\tau .$$

For the displacement we need the slopes at $z=0$:

$$\frac{\partial}{\partial z}\frac1{r_1}=-\frac{z-d}{r_1^3}\to+\frac{d}{s^3},\qquad
\frac{\partial}{\partial z}\frac1{r_2}=-\frac{z+d}{r_2^3}\to-\frac{d}{s^3}.$$

With $D_z=-\epsilon\,\partial\phi/\partial z$, the two sides are

$$-\frac{qd(1-\beta)}{s^3}=-\frac{\epsilon_i\tau qd}{s^3}
\quad\Rightarrow\quad 1-\beta=\epsilon_i\tau .$$

The first condition reads $1+\beta=\epsilon_s\tau$. Adding the two gives $2=(\epsilon_s+\epsilon_i)\tau$, and then $\beta=\epsilon_s\tau-1$:

$$\tau=\frac{2}{\epsilon_s+\epsilon_i},\qquad \boxed{\beta=\frac{\epsilon_s-\epsilon_i}{\epsilon_s+\epsilon_i}} .$$

No other solution vanishes at infinity. The difference $u$ of two solutions would obey $\nabla\cdot(\epsilon\nabla u)=0$. Multiplying by $u$ and integrating by parts gives $\int\epsilon|\nabla u|^2\,dV=0$, since the surface term vanishes at infinity. Hence $u$ is constant, and that constant is zero.

The numbers are

$$\beta_{\rm SiO_2}=\frac{11.7-3.9}{11.7+3.9}=+0.50,\qquad
\beta_{\rm HfO_2}=\frac{11.7-22}{11.7+22}=-0.31 .$$

A direct numerical solution of Poisson's equation, with the charge 1 nm from the interface and no image assumed, gives $+0.5000$ and $-0.3056$.

The coefficient vanishes for equal permittivities. It tends to $-1$ for $\epsilon_i\to\infty$, the limit of a metal.

The factor $\tau$ also matters for remote Coulomb scattering. It is unchanged when $\epsilon_s$ and $\epsilon_i$ are exchanged, so a fixed charge inside the thick insulator produces the potential $\tau q/r$ in silicon. Here $\tau=0.128$ for SiO2 and $0.059$ for HfO2. At equal charge and distance, the unscreened potential is therefore weaker with HfO2. This does not rank the carrier mobilities, which also depend on the number of charges and on the oxide's vibrations.

### 2. Where the sign comes from

Take $q>0$. The normal displacement at the interface points towards the insulator and has size $|D|=qd(1-\beta)/s^3$. The field is $|D|/\epsilon$ on each side, and the polarization is $(\epsilon-1)/(4\pi)$ times the field. Silicon's surface therefore carries positive bound charge, and the insulator's surface carries negative bound charge. Their sum is

$$\sigma=\frac{|D|}{4\pi}\left[\left(1-\frac1{\epsilon_s}\right)-\left(1-\frac1{\epsilon_i}\right)\right]
=\frac{|D|}{4\pi}\,\frac{\epsilon_s-\epsilon_i}{\epsilon_s\epsilon_i}.$$

Since $1-\beta=2\epsilon_i/(\epsilon_s+\epsilon_i)$, this becomes

$$\sigma(\rho)=\frac{\beta qd}{2\pi\epsilon_s(\rho^2+d^2)^{3/2}},\qquad
\int_0^\infty2\pi\rho\,\sigma\,d\rho=\frac{\beta q}{\epsilon_s}.$$

The more polarizable medium decides the sign. Beside SiO2 silicon wins, and the net interface charge is $+0.043\,q$, which repels $q$. Beside HfO2 the oxide wins, and the net charge is $-0.026\,q$, which attracts it. Reversing $q$ reverses $\sigma$ too, so the direction of the force does not depend on the sign of $q$.

### 3. The energy

On the axis, the image contributes $\phi_{\rm ind}(z)=\beta q/[\epsilon_s(z+d)]$. Its field at the charge is found by differentiating with the image held fixed and then setting $z=d$. The force away from the interface is

$$F(d)=-q\left.\frac{d\phi_{\rm ind}}{dz}\right|_{z=d}=\frac{\beta q^2}{4\epsilon_sd^2}.$$

To bring the charge in slowly from deep silicon, an external agent must balance this force. The work done is

$$U(d)=\int_d^\infty\frac{\beta q^2}{4\epsilon_sz^2}\,dz=\boxed{\frac{\beta q^2}{4\epsilon_sd}} .$$

This is half of $q\phi_{\rm ind}(d)=\beta q^2/(2\epsilon_sd)$. The half appears because the image moves with the charge. When the charge was at $z>d$, its image was a distance $2z$ away. An image held fixed at $-d$ would have been nearer, at distance $z+d$, and the work against it would have been the full $q\phi_{\rm ind}(d)$. The total interface charge $\beta q/\epsilon_s$ stays the same throughout; it only gathers closer to the axis as $q$ approaches.

Writing $U=A/d$ for SiO2,

$$A=\frac{0.50\times1.440}{4\times11.7}\ \text{eV nm}=0.0154\ \text{eV nm}=0.154\ \text{eV Å}.$$

For HfO2 the same arithmetic with $\beta=-0.306$ gives $A=-0.0094$ eV nm $=-0.094$ eV Å. At $d=1$ nm the energies are thus $+0.015$ eV and $-0.009$ eV. They differ by 0.025 eV, close to $kT=0.026$ eV at 300 K. At 5 nm they have fallen to $+0.003$ and $-0.002$ eV.

The divergence at $d\to0$ is not physical. A sharp interface and a local permittivity lose their meaning at atomic distances.

### 4. A moving electron

The static permittivity of an oxide includes the displacement of its ions. A dopant ion or a long-trapped carrier gives them time to move. If the oxide's electrons alone respond, its optical permittivity applies, roughly 2.1 for SiO2 and 4.5 for HfO2. The coefficients then become $+0.70$ and $+0.44$: in this limit HfO2 repels the charge as well.

At a (100) interface, two of silicon's six conduction valleys have the mass $0.92\,m_0$ along the normal. Such an electron has a thermal speed $\sqrt{kT/m}=7.0\times10^4$ m/s and crosses 1 nm in about 14 fs. In the other four valleys the normal mass is $0.19\,m_0$, and the time is about 6.5 fs. With rough phonon energies of 0.06 eV for SiO2 and 0.02 eV for HfO2, the lattice times $1/\omega$ are 11 fs and 33 fs. These times are too similar for either limit to be assumed. The value $-0.31$ therefore belongs to a slow charge.

A mobile electron is also not a point. Confining it to a spread $d$ requires a momentum spread of at least $\hbar/(2d)$, hence a kinetic energy of at least $\hbar^2/(8md^2)$, which at 1 nm is 0.010 eV for $0.92\,m_0$ and 0.050 eV for $0.19\,m_0$. This is comparable with the image energy or larger, so the electron needs a wave function and not a position.

## Variation 1: a thin SiO2 layer under the HfO2

*Insert a layer of SiO2, of thickness $t=0.8$ nm, between silicon and thick HfO2. What is the static energy at 1 nm?*

Split the potential into waves along the interface with wave number $k$. Away from the charge, Laplace's equation then allows $e^{kz}$ and $e^{-kz}$. Below the charge, write $e^{kz}+Re^{-kz}$ in silicon and $a(e^{kz}+re^{-kz})$ in the layer, whose permittivity is $\epsilon_1$. Matching at $z=0$ gives

$$1+R=a(1+r),\qquad \epsilon_s(1-R)=\epsilon_1a(1-r).$$

Dividing the equations to remove $a$, and solving for $R$,

$$R=\frac{\epsilon_s(1+r)-\epsilon_1(1-r)}{\epsilon_s(1+r)+\epsilon_1(1-r)}
=\frac{\beta_1+r}{1+\beta_1r},\qquad \beta_1=\frac{\epsilon_s-\epsilon_1}{\epsilon_s+\epsilon_1}.$$

With nothing reflected from below, $r=0$ and $R=\beta_1$, as before. The same rule at the lower interface gives a reflection $\beta_2=(\epsilon_1-\epsilon_2)/(\epsilon_1+\epsilon_2)$, where $\epsilon_2$ belongs to HfO2. At $z=-t$ the ratio of the two waves is $re^{2kt}$, so $r=\beta_2e^{-2kt}$.

For the source, the wave amplitude of $q/(\epsilon_sr_1)$ is $(2\pi q/\epsilon_sk)e^{-k|z-d|}$; the factor $2\pi/k$ gives the slope jump $-4\pi q/\epsilon_s$ that Poisson's equation requires. Travelling to the interface and back adds $Re^{-2kd}$. Hence

$$\phi_{\rm ind}(d)=\int\frac{d^2k}{(2\pi)^2}\frac{2\pi q}{\epsilon_sk}Re^{-2kd}
=\frac q{\epsilon_s}\int_0^\infty R\,e^{-2kd}\,dk .$$

At height $z$ on the axis the returning wave carries the factor $e^{-k(z+d)}$. The force follows by differentiating with respect to $z$ alone, which gives half of the full slope of $\phi_{\rm ind}(d)$, as for a single interface. The energy is therefore again half of $q\phi_{\rm ind}$:

$$U=\frac{C(d)\,q^2}{4\epsilon_sd},\qquad C(d)=2d\int_0^\infty R(k)e^{-2kd}\,dk .$$

A constant $R=\beta$ returns $C=\beta$. For the layered insulator, $C(1\ \text{nm})=+0.11$ and $U=+0.003$ eV: the thin layer has reversed the sign.

Close to the interface large $k$ matters, $r$ vanishes and the charge sees SiO2. Far away small $k$ matters, $r\to\beta_2$ and $R\to(\epsilon_s-\epsilon_2)/(\epsilon_s+\epsilon_2)$, the value for HfO2 alone. Because $\beta_2<0$, $R$ rises steadily with $k$, so $C$ falls steadily with $d$. It changes sign once, at $d=1.8$ nm.

## Variation 2: a metal gate

*Put a metal at fixed potential behind 3 nm of a single oxide. How does the coefficient at 1 nm change?*

The wave part of the potential must vanish at the metal, $z=-t$:

$$e^{-kt}+re^{kt}=0\quad\Rightarrow\quad r=-e^{-2kt},\qquad
R=\frac{\beta-e^{-2kt}}{1-\beta e^{-2kt}} .$$

Since $dR/dr=(1-\beta^2)/(1+\beta r)^2>0$ and $r$ is now negative, the metal lowers $R$ at every $k$. The metal adds attraction for both oxides. At 1 nm the coefficient falls from $+0.50$ to $+0.23$ for SiO2, and from $-0.31$ to $-0.50$ for HfO2. The energies become $+0.007$ and $-0.015$ eV.

## Beside a real gate stack

A metal gate on a few nanometres of HfO2, with a thin SiO2 layer beneath, resembles a modern silicon transistor; the dimensions used here are rough typical ones. Combining 0.8 nm of SiO2, 3 nm of HfO2 and a metal gives $C=-0.02$ at 1 nm. Repulsion from the thin layer and attraction to what lies behind it nearly cancel. Direct contact with a thick oxide is thus a poor assumption for this stack, even for a slow charge. The sign of so small a remainder should not be trusted: lowering the HfO2 permittivity from 22 to 16 already changes $C$ from $-0.02$ to $+0.02$.

Mobile carriers matter when the channel is filled. For a thin sheet of density $N$ in uniform silicon, linear response divides a long wave of potential in the sheet by $1+q_s/k$, with $q_s=(2\pi e^2/\epsilon_s)\,dN/d\mu$ and $\mu$ the chemical potential. For the lowest subband of the two valleys with in-plane mass $0.19\,m_0$, taken alone at 300 K, the length $1/q_s$ is 34 nm at $10^{11}$ cm$^{-2}$ but 0.9 nm at $10^{13}$ cm$^{-2}$. A nearby oxide changes the divisor, because it reflects part of the sheet's own potential, so these lengths are only a guide. At $10^{13}$ cm$^{-2}$ higher subbands also shorten the length, and the electron layer, about 1 nm deep, is no longer thin compared with it. Even a length far above 1 nm does not make the carriers negligible: the image energy is only about 0.01 eV, and in linear response a sheet of $10^{11}$ cm$^{-2}$ within a few nanometres of the charge lowers its energy by several meV. This is only an estimate, since within about 5 nm the potential energy $e^2/(\epsilon_s r)$ exceeds $kT$ and the response is no longer linear. The unscreened result strictly belongs to an empty channel.

A gate field adds its own energy. A field of 0.5 MV/cm in silicon changes the energy of the charge by 0.05 eV over 1 nm, more than either image energy. In this linear model the two contributions add. The corresponding oxide fields, 1.5 MV/cm in SiO2 and 0.27 MV/cm in HfO2, lie well below rough breakdown fields of several MV/cm. The silicon field itself is realistic only in a thin layer at the interface: across a thick, lightly doped region, silicon breaks down at roughly 0.3 MV/cm.

## Numbers as computed

```
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
Temperature = 300 K; kT = 0.0259 eV
Silicon static permittivity (rough) = 11.7
SiO2: static permittivity (rough) = 3.9
  image coefficient beta: formula +0.5000, Poisson +0.5000
  interface charge / q = +0.0427; tau = 0.1282
  A = U d = +0.01538 eV nm = +0.1538 eV angstrom
  U at 0.5 nm = +0.03077 eV
  U at 1.0 nm = +0.01538 eV
  U at 2.0 nm = +0.00769 eV
  U at 5.0 nm = +0.00308 eV
  |U(1 nm)|/kT = 0.595
HfO2: static permittivity (rough) = 22.0
  image coefficient beta: formula -0.3056, Poisson -0.3056
  interface charge / q = -0.0261; tau = 0.0593
  A = U d = -0.00940 eV nm = -0.0940 eV angstrom
  U at 0.5 nm = -0.01881 eV
  U at 1.0 nm = -0.00940 eV
  U at 2.0 nm = -0.00470 eV
  U at 5.0 nm = -0.00188 eV
  |U(1 nm)|/kT = 0.364
U(SiO2) - U(HfO2) at 1 nm = 0.02479 eV
HfO2 permittivity 16 instead: beta = -0.155
HfO2 permittivity 25 instead: beta = -0.362
Electron normal mass = 0.92 m0; thermal speed = 7.03e+04 m/s
Transit time over 1 nm = 14.2 fs
SiO2 optical permittivity (rough) 2.1: beta = +0.696
  phonon energy (rough) 0.06 eV; 1/omega = 11.0 fs
HfO2 optical permittivity (rough) 4.5: beta = +0.444
  phonon energy (rough) 0.02 eV; 1/omega = 32.9 fs
Effective coefficient C and energy at 1 nm for layered insulators:
  SiO2 3 nm + metal: C = +0.228, U = +0.00701 eV
  HfO2 3 nm + metal: C = -0.500, U = -0.01537 eV
  SiO2 0.8 nm + HfO2 3 nm + metal: C = -0.023, U = -0.00069 eV
  SiO2 0.8 nm + thick HfO2: C = +0.112, U = +0.00345 eV
Sign change with 0.8 nm SiO2 under thick HfO2: d = 1.81 nm
Screening inputs: in-plane mass 0.19 m0, valleys 2
Screening length at 1e+11 cm^-2 = 33.84 nm
Screening length at 1e+13 cm^-2 = 0.89 nm
Confinement scale hbar^2/(8 m d^2) at 1 nm = 0.0104 eV
SiO2 barrier 3.0 eV, mass 0.5 m0: density decay 0.080 nm
HfO2 barrier 1.5 eV, mass 0.2 m0: density decay 0.178 nm
Silicon field 0.5 MV/cm: energy over 1 nm = 0.050 eV
  resulting field in SiO2 = 1.50 MV/cm
  resulting field in HfO2 = 0.27 MV/cm
```
